Reflection and transmission window of a complex absorbing potential

1. Premises

I want to find the wave numbers for which a layer of imaginary potential at the edge of the grid removes outgoing electrons without sending them back. I use Hartree atomic units, ħ = mₑ = 1, so a free electron of wave number k has speed k and energy E = k²/2. Stationary states carry the factor exp(−iEt), and a prime means d/dx.

(P1) The Kohn-Sham orbitals φⱼ have fixed occupations fⱼ and obey

i ∂φⱼ/∂t = (H₀ − iW)φⱼ,   H₀ = −½∇² + v_s.

The Kohn-Sham potential v_s is real and local. The absorber W is real, static and non-negative. The orbitals vanish on the wall that bounds the grid.

(P2) In the absorbing layer and just in front of it, v_s = 0 and the motion is one-dimensional along the outward normal x. For a spherical layer, x is the radial distance from the entrance, the wave function ψ is the radial function times the radius, and the centrifugal term is set to zero.

(P3) The layer begins at x = 0 and ends on the wall at x = L. The absorber is W = 0 for x < 0 and W = ηxⁿ for 0 ≤ x ≤ L, with η > 0 and an integer n ≥ 1.

Two smallness conditions, (P4) and (P5), enter at the steps that need them.

2. Loss of electrons

From (P1), ∂φ/∂t = (i/2)∇²φ − iv_sφ − Wφ for each orbital. I multiply by φ* and take twice the real part. The term in v_s is purely imaginary and drops out, and Im(φ*∇²φ) is the divergence of Im(φ*∇φ). This leaves

∂|φ|²/∂t = −∇·Im(φ*∇φ) − 2W|φ|².

With the density ρ = Σ fⱼ|φⱼ|² and the current J = Σ fⱼ Im(φⱼ*∇φⱼ), the sum over orbitals is

∂ρ/∂t + ∇·J = −2Wρ.   (1)

No current crosses the wall, because the orbitals vanish there. Integrating (1) over the grid with Gauss's theorem, I get for the electron number N = ∫ρ d³r

dN/dt = −2∫Wρ d³r ≤ 0.   (2)

Density is therefore removed at the local rate 2W, and N(0) − N(t) counts the electrons absorbed up to time t.

3. The mask is the same absorber

A mask is a function M with 0 < M ≤ 1 that multiplies each orbital after each unitary step U = exp(−iH₀Δt). I work on a finite grid, where the operators are matrices, and hold H₀ fixed during one step. I write

M = exp(−WΔt), that is, W = −(ln M)/Δt,   (3)

and abbreviate X = −WΔt and Y = −iH₀Δt. Multiplying out the three exponential series gives

exp(X/2) exp(Y) exp(X/2) = 1 + (X + Y) + ½(X² + XY + YX + Y²) + O(Δt³).

The terms shown are those of exp(X + Y), so

√M U √M = exp[−i(H₀ − iW)Δt] + O(Δt³).   (4)

A run of p masked steps can be regrouped as

(MUₚ)···(MU₁) = √M (√M Uₚ √M)···(√M U₁ √M) (1/√M).

The two outer factors equal 1 wherever W = 0. For a given sequence of H₀, and an initial orbital that vanishes in the layer, the masked run thus reproduces the run with −iW in front of the layer, with the error (4) per step. By (3), halving Δt at a fixed mask doubles W.

4. The scattering problem

By (P2), a component of energy E = k²/2 with k > 0 obeys −½ψ″ − iWψ = Eψ, or

ψ″ + q²ψ = 0,   q(x) = √(k² + 2iW(x)).   (5)

I choose the root with Re q > 0, which has Im q ≥ 0. The boundary conditions are

ψ = exp(ikx) + r exp(−ikx) for x ≤ 0,   ψ(L) = 0.

They define the reflection amplitude r and the return probability R = |r|². For a stationary state, (1) says that the current j = Im(ψ*ψ′) obeys j′ = −2W|ψ|². Since j(L) = 0,

j(x) = 2∫ₓᴸ W|ψ|² dx,   (6)

which is positive for x < L. In front of the layer j = k(1 − R), so 1 − R is the absorbed fraction of the incident flux.

An incoming packet with normalised amplitude c(k) is a superposition of these solutions. After it has left the layer, its amplitude is c(k)r(k), and by Parseval's theorem the norm that comes back is ∫|c(k)|²R(k) dk. The task is therefore to make R(k) small over the emitted spectrum.

5. An integral equation for r

I split ψ into a local outgoing part a and a local returning part b by the definitions

a + b = ψ,   a − b = ψ′/(iq).

Differentiating the first gives a′ + b′ = iq(a − b). Differentiating the second and using (5) gives a′ − b′ = iq(a + b) − 2g(a − b), where

g = q′/(2q) = iW′/(2q²).   (7)

The last form follows from 2qq′ = 2iW′. Half the sum and half the difference of the two equations are

a′ = iqa − g(a − b),   b′ = −iqb + g(a − b).

So g is the coupling that turns one wave into the other.

The amplitude a has no zero in the layer. At a zero with x < L, I would have ψ′ = −iqψ and j = −(Re q)|ψ|² ≤ 0, which contradicts (6). At the wall ψ′ ≠ 0, since otherwise ψ would vanish identically. I may therefore form the ratio z = b/a. From z′ = b′/a − za′/a it obeys

z′ = −2iqz + g(1 − z²).   (8)

At the wall a + b = 0, so z(L) = −1. At the entrance q = k, and ψ and ψ′ are continuous, so a = 1, b = r and z(0) = r.

I introduce the complex phase Φ(x) = ∫₀ˣ q dx. With the integrating factor exp(2iΦ), equation (8) becomes

[z exp(2iΦ)]′ = g(1 − z²) exp(2iΦ).

Integrating from 0 to L and inserting the two end values, I find

r = r_w − ∫₀ᴸ g(1 − z²) exp(2iΦ) dx,   r_w = −exp(2iΦ(L)).   (9)

This follows from (P1) to (P3) with no expansion. The term r_w is the wave that is transmitted through the layer, changes sign at the wall and is transmitted back. The integral is the reflection caused by the variation of W.

6. Reflection at the entrance

To identify the small parameter I put y = kx. Then

q²/k² = 1 + iw,   w = W/E = 2εyⁿ,   ε = η/kⁿ⁺².

In (8) the coupling g competes with q, and from (7) their ratio is

|g/q| = nεyⁿ⁻¹/[2(1 + w²)^(3/4)] = (n/4)(2ε)^(1/n) w^(1 − 1/n)/(1 + w²)^(3/4).

The factor that contains w is at most 1, so |g/q| ≤ (n/4)(2ε)^(1/n) throughout the layer, however large W becomes.

(P4) I take ε small enough that this bound is much less than 1, and I keep each contribution to r in its leading order as ε → 0.

Without the coupling, the solution of (8) with z(L) = −1 is z = r_w exp(−2iΦ). I insert it in the integral of (9); each further iteration would bring another factor of g. The result is

r ≈ r_w − ∫₀ᴸ g exp(2iΦ) dx + r_w² ∫₀ᴸ g exp(−2iΦ) dx.   (10)

I expand the first integral by parts, using exp(2iΦ) = [exp(2iΦ)]′/(2iq). With g₀ = g and gₘ₊₁ = [gₘ/(2iq)]′, repeated integration gives the asymptotic series

∫₀ᴸ g exp(2iΦ) dx ~ Σₘ (−1)ᵐ [gₘ exp(2iΦ)/(2iq)]₀ᴸ,   m = 0, 1, 2, …

The second integral has the same series with q and Φ reversed in sign.

At the upper limit, term m of either series contributes to r the amplitude r_w times a factor of modulus |gₘ/(2q)|, taken at L. In the variable s = (2ε)^(1/n) y I have q/k = √(1 + isⁿ), and each derivative with respect to x brings a factor k(2ε)^(1/n). Hence gₘ/q is (2ε)^((m + 1)/n) times a bounded function of s. Under (P4) I therefore drop these terms against r_w, for any L.

At the lower limit, (7) gives g = iηn xⁿ⁻¹/(2k²) in leading order. Its derivatives at x = 0 vanish below order n − 1, and the derivative of that order is iη n!/(2k²). The first surviving term of the series therefore has m = n − 1. Later terms carry higher powers of ε, because q/k is a power series in εyⁿ. The lower limit of the first integral thus gives

−(−1)ⁿ⁻¹ [iη n!/(2k²)]/(2ik)ⁿ = [iη n!/(2k²)] (i/(2k))ⁿ.

With the minus sign that this integral has in (10), the entrance amplitude is

r_e = −(η n!/k)(i/(2k))ⁿ⁺¹,

|r_e| = η n!/[k(2k)ⁿ⁺¹] = n! ε/2ⁿ⁺¹.   (11)

The lower limit of the second integral contributes a term of modulus |r_w|²|r_e|. Since |r_w| ≤ 1, it is smaller than r_w by at least the factor |r_e|, and I drop it. What remains is

r ≈ r_e + r_w.   (12)

The product η n! in (11) is the jump of the n-th derivative of W at the entrance. The amplitude r_e does not depend on L, and it grows as 1/kⁿ⁺² when the electron becomes slower.

7. Transmission to the wall and back

From (9), the probability attached to the wall term is

P_w = |r_w|² = exp(−4∫₀ᴸ Im q dx).   (13)

The real and imaginary parts of q² = k² + 2iW are (Re q)² − (Im q)² = k² and (Re q)(Im q) = W. Solving them gives

Im q = W/Re q,   (Re q)² = ½[k² + √(k⁴ + 4W²)] = ½k²[1 + √(1 + w²)].

At fixed W, Re q increases with k and Im q decreases. Hence P_w increases monotonically with k.

Next I bound the exponent. From 1 ≤ √(1 + w²) ≤ 1 + w²/2 I get k ≤ Re q ≤ k√(1 + w²/4). With 1/√(1 + w²/4) ≥ 1 − w²/8 this yields

(W/k)(1 − w²/8) ≤ Im q ≤ W/k.

Both sides are sums of powers of x. I write w = w_L(x/L)ⁿ, with w_L = ηLⁿ/E, and integrate from 0 to L:

exp(−A) ≤ P_w ≤ exp(−A + D),

A = 4ηLⁿ⁺¹/[(n + 1)k],   D = (n + 1)A w_L²/[8(3n + 1)].   (14)

(P5) Where I need P_w in closed form, I take D ≪ 1.

The two bounds then meet, and

P_w ≈ exp(−4ηLⁿ⁺¹/[(n + 1)k]).   (15)

The factor 4 agrees with (2). An electron of speed k spends the time dx/k in the interval dx and is removed at the rate 2W, so it reaches the wall with probability exp(−2∫₀ᴸ W dx/k) = exp(−A/2). The return trip squares this probability.

8. The window

I fix a tolerance δ ≪ 1, write Λ = ln(1/δ), and require both P_e = |r_e|² ≤ δ and P_w ≤ δ. The two amplitudes in (12) interfere, and by the triangle inequality these requirements give R ≤ (|r_e| + |r_w|)² ≤ 4δ in the order kept.

By (11) the entrance condition is a lower bound on k. By (15) the wall condition is A ≥ Λ, an upper bound on k. The window is

k₋ ≤ k ≤ k₊,

k₋ = [η n!/(2ⁿ⁺¹√δ)]^(1/(n + 2)),   k₊ = 4ηLⁿ⁺¹/[(n + 1)Λ].   (16)

Since ε falls with k, it suffices that (P4) hold at k₋. Since P_w rises with k, it suffices that (P5) hold at k₊. Raising η moves both edges upward, so it gains fast electrons and loses slow ones. Lengthening the layer at fixed η raises k₊ and leaves k₋ in place.

No choice of η and L removes either edge. For k → ∞, both ε and A tend to zero, so r_e → 0, |r_w| → 1 and R → 1.

For k → 0, (P4) is not available and I return to (5). Let f be a nonzero solution with f(L) = 0, normalised by a fixed slope at the wall. Matching its logarithmic derivative at the entrance to ik(1 − r)/(1 + r) gives

r = [ik f(0) − f′(0)]/[ik f(0) + f′(0)].   (17)

The function f depends continuously on k². At k = 0, equation (6) still gives Im(f*f′) > 0 at the entrance, so f′(0) ≠ 0 there. Equation (17) then gives r → −1. The layer thus returns the whole flux in both limits.

9. The length that a given band needs

Suppose the emitted wave numbers fill the band k₁ ≤ k ≤ k₂. The window covers it when k₋ ≤ k₁ and k₊ ≥ k₂. Solved for η, these two conditions read

(n + 1)k₂Λ/(4Lⁿ⁺¹) ≤ η ≤ 2ⁿ⁺¹√δ k₁ⁿ⁺²/n!.   (18)

Such an η exists when the left side does not exceed the right side, that is, when

(2k₁L)ⁿ⁺¹ ≥ (n + 1)! Λ (k₂/k₁)/(4√δ).

In terms of the longest wavelength λ₁ = 2π/k₁, I have 2k₁L = 4πL/λ₁. The shortest admissible layer is therefore

L_min/λ₁ = (1/(4π)) [(n + 1)! Λ (k₂/k₁)/(4√δ)]^(1/(n + 1)).   (19)

The slowest electron sets the unit of length. The number of wavelengths grows with the width of the band, and it grows without bound as δ → 0.

It remains to check that (19) is consistent with the premises used to reach it. At L = L_min the two sides of (18) coincide, and they give

ε = 2ⁿ⁺¹√δ/n! at k₁,   w_L = (n + 1)Λ/(2k₂L_min) at k₂.

The first tends to zero with δ. At k₂ I also have A = Λ, so D is proportional to Λ³/L_min², which is a power of Λ times δ^(1/(n + 1)) and tends to zero as well. Equation (19) is thus the leading result for δ → 0 at fixed n and k₂/k₁, under (P1) to (P3).

10. Illustration: a model of Na₈ excited at its plasmon

I represent the cluster by a model with an assumed plasmon energy ω = 2.5 eV and an assumed binding energy E_b = 4 eV for the highest occupied orbital. The numbers that follow belong to this model. I assume that the plasmon makes v_s periodic in time with angular frequency ω. I take the emitting orbital to be a Floquet state, exp(iE_b t) times a function of the same period, with its depletion left out. Its Fourier components then have the energies mω − E_b with integer m, and each is scattered separately by the static layer.

One quantum does not reach the continuum. I ask the layer to absorb the lines m = 2, 3 and 4, which lie at 1.0, 3.5 and 6.0 eV. The band runs from k₁ = 0.271 to k₂ = 0.664 bohr⁻¹, and the longest wavelength is λ₁ = 23.2 bohr, or 1.23 nm.

I choose a linear ramp, n = 1, and the tolerance δ = 0.0001, for which Λ = 9.21. The formulas reduce to

r_e = η/(4k³),   A = 2ηL²/k,   D = A w_L²/16,

Φ(L) = [(k² + 2iηL)^(3/2) − k³]/(3iη).

Equation (19) asks for 1.71 wavelengths for a single line. For the whole band it asks for 2.67 wavelengths, or L_min = 61.9 bohr.

I take an assumed length L = 80 bohr, which is 4.23 nm or 3.45 λ₁. Then (18) allows η between 4.78 × 10⁻⁴ and 7.97 × 10⁻⁴ hartree/bohr, and I take the assumed value η = 0.0006 hartree/bohr. The absorber reaches 1.31 eV at the wall. With an assumed time step Δt = 0.1 atomic units, the equivalent mask (3) falls from 1 at the entrance to 0.9952 at the wall.

By (16) the window runs from k₋ = 0.247 to k₊ = 0.834 bohr⁻¹, or in energy from 0.828 to 9.46 eV. The quantity that (P4) requires to be small is ε/2 = 0.020 at k₋. The one in (P5) is D = 0.011 at k₊.

For the linear ramp I can also solve (5) without (P4) and (P5). I set

β = (2η)^(1/3) exp(−iπ/6),   ξ = βx − k²/β².

Since β³ = −2iη, I have β²ξ = −(k² + 2iηx), and (5) becomes Airy's equation d²ψ/dξ² = ξψ. With γ = exp(2πi/3), the functions Ai(ξ) and Ai(γξ) are independent solutions. If ξ_L is the value of ξ at the wall, the combination that vanishes there is

f = Ai(ξ) Ai(γξ_L) − Ai(γξ) Ai(ξ_L).

The normalisation of f cancels in (17), which then gives R.

The table compares this R with R₂ = |r_e + r_w|² from (12). It lists the three lines and two probe energies, one on each side of the window.

E (eV) ; P_e ; exp(−A) ; P_w ; R₂ ; R
0.5 ; 4.53 × 10⁻⁴ ; 3.99 × 10⁻¹⁸ ; 5.41 × 10⁻¹⁵ ; 4.53 × 10⁻⁴ ; 6.38 × 10⁻⁴
1.0 ; 5.67 × 10⁻⁵ ; 4.98 × 10⁻¹³ ; 4.17 × 10⁻¹² ; 5.67 × 10⁻⁵ ; 6.25 × 10⁻⁵
3.5 ; 1.32 × 10⁻⁶ ; 2.65 × 10⁻⁷ ; 3.01 × 10⁻⁷ ; 3.64 × 10⁻⁷ ; 3.73 × 10⁻⁷
6.0 ; 2.62 × 10⁻⁷ ; 9.49 × 10⁻⁶ ; 9.82 × 10⁻⁶ ; 7.07 × 10⁻⁶ ; 7.08 × 10⁻⁶
15 ; 1.68 × 10⁻⁸ ; 6.66 × 10⁻⁴ ; 6.68 × 10⁻⁴ ; 6.68 × 10⁻⁴ ; 6.69 × 10⁻⁴

In the first two rows w_L exceeds 1 and (P5) is not met, but there the wall term is far below the entrance term.

The return of the slowest line comes mainly from the entrance, and that of the fastest line mainly from the wall. All three lines have R < δ, so (2) counts each of them on its first passage with a relative loss below δ. At both probe energies R exceeds 4δ. The returned fraction comes mainly from the entrance at 0.5 eV and mainly from the wall at 15 eV.